# Minimum thermodynamic overpotential for oxygen electrodes from a fixed OOH–OH gap: a program that tests the result

```python
# Result under test: if the adsorption free energies of OOH and OH differ by a
# fixed gap D = 3.2 eV, the thermodynamic overpotentials of oxygen evolution
# (OER) and oxygen reduction (ORR) are each at least D/2 - G_TOT/4 = 0.37 V.
# Symbols: g_oh, g_o, g_ooh = adsorption free energies (eV) at zero potential on
# the reversible hydrogen scale, relative to water and hydrogen;
# G_TOT = free energy of 2 H2O -> O2 + 2 H2 (eV); U = electrode potential (V).
# Energies in eV per electron and potentials in V have equal numerical values.
import numpy as np
from scipy.optimize import linprog
from scipy.constants import physical_constants

G_TOT = 4.92
GAP = 3.2
U_EQ = G_TOT / 4
EV_PER_HARTREE = physical_constants["Hartree energy in eV"][0]


def profile(g_oh, g_o, gap, potential):
    """Free energies of the five states after 0..4 electrons have left."""
    zero = np.zeros_like(g_oh)
    levels = np.array([zero, g_oh, g_o, g_oh + gap, zero + G_TOT])
    electrons = np.arange(5).reshape((5,) + (1,) * np.ndim(g_oh))
    return levels - electrons * potential


def limiting_potential(g_oh, g_o, gap, reaction):
    """Bisect for the potential at which the whole profile becomes downhill."""
    g_oh, g_o = np.asarray(g_oh, float), np.asarray(g_o, float)
    low = np.full(g_oh.shape, -10.0)
    high = np.full(g_oh.shape, 10.0)
    for _ in range(60):
        middle = (low + high) / 2
        states = profile(g_oh, g_o, gap, middle)
        if reaction == "OER":
            downhill = np.all(np.diff(states, axis=0) <= 0, axis=0)
            go_lower = downhill
        else:
            downhill = np.all(np.diff(states[::-1], axis=0) <= 0, axis=0)
            go_lower = ~downhill
        high = np.where(go_lower, middle, high)
        low = np.where(go_lower, low, middle)
    return (low + high) / 2


def best_overpotentials(gap):
    """Optimize g_oh, g_o and U by linear programming for both reactions."""
    coeff = np.array([[1, 0], [-1, 1], [1, -1], [-1, 0]], float)
    const = np.array([0, 0, gap, G_TOT - gap])
    ones = np.ones((4, 1))
    free = [(None, None)] * 3
    oer = linprog([0, 0, 1], A_ub=np.hstack([coeff, -ones]), b_ub=-const,
                  bounds=free)
    orr = linprog([0, 0, -1], A_ub=np.hstack([-coeff, ones]), b_ub=const,
                  bounds=free)
    assert oer.success and orr.success
    return oer.x[2] - U_EQ, U_EQ - orr.x[2]


def show(label, value, unit, digits=2):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}")


# Scan of model surfaces, with limiting potentials taken from the definition
oh_axis = -0.5 + 0.02 * np.arange(151)
o_axis = 0.02 * np.arange(251)
OH, O = np.meshgrid(oh_axis, o_axis, indexing="ij")
eta_oer = limiting_potential(OH, O, GAP, "OER") - U_EQ
eta_orr = U_EQ - limiting_potential(OH, O, GAP, "ORR")
bound = GAP / 2 - G_TOT / 4
tol = 1e-6  # far above rounding error, far below the grid spacing

# Largest and smallest step energies reproduce the limiting potentials
steps_grid = np.array([OH, O - OH, OH + GAP - O, G_TOT - OH - GAP])
assert np.allclose(eta_oer, steps_grid.max(axis=0) - U_EQ, atol=1e-9)
assert np.allclose(eta_orr, U_EQ - steps_grid.min(axis=0), atol=1e-9)

# No surface beats the bound, and the bound is reached
assert abs(eta_oer.min() - bound) < 1e-9
assert abs(eta_orr.min() - bound) < 1e-9
assert abs(bound - 0.37) < 1e-9

# Regions of surfaces that reach the bound
oh_low, oh_high = G_TOT - 1.5 * GAP, GAP / 2
oh_best = (G_TOT - GAP) / 2
o_low, o_high = 2 * oh_best, GAP
region_oer = ((abs(O - OH - GAP / 2) < tol) & (OH > oh_low - tol)
              & (OH < oh_high + tol))
region_orr = ((abs(OH - oh_best) < tol) & (O > o_low - tol)
              & (O < o_high + tol))
reached_oer = eta_oer < bound + tol
reached_orr = eta_orr < bound + tol
assert np.array_equal(reached_oer, region_oer)
assert np.array_equal(reached_orr, region_orr)

# Exactly one surface is best for both reactions
both = np.argwhere(reached_oer & reached_orr)
assert len(both) == 1
best_oh, best_o = oh_axis[both[0][0]], o_axis[both[0][1]]
assert abs(best_oh - oh_best) < tol and abs(best_o - G_TOT / 2) < tol
round_trip = (eta_oer + eta_orr).min()
assert abs(round_trip - 2 * bound) < 1e-9

# Other gaps: the optimized loss follows the distance from two ideal steps
gaps = [2.0, 2.46, 2.8, 3.0, 3.2, 3.4]
optimized = [best_overpotentials(gap) for gap in gaps]
for gap, pair in zip(gaps, optimized):
    assert np.allclose(pair, abs(gap - G_TOT / 2) / 2, atol=1e-7)

# Worked model surface
ex_oh, ex_o = 1.00, 2.40
ex_steps = np.diff(profile(np.array(ex_oh), np.array(ex_o), GAP, 0.0))
ex_u_oer = float(limiting_potential(ex_oh, ex_o, GAP, "OER"))
ex_u_orr = float(limiting_potential(ex_oh, ex_o, GAP, "ORR"))
assert abs(ex_u_oer - ex_steps.max()) < 1e-9
assert abs(ex_u_orr - ex_steps.min()) < 1e-9

print("INPUTS")
show("Total free energy of 2 H2O -> O2 + 2 H2", G_TOT, "eV")
show("Gap between OOH and OH", GAP, "eV")
show("Equilibrium potential", U_EQ, "V")
print("BOUND")
show("Half the gap (OER pair of steps)", GAP / 2, "eV")
show("Sum of first and last step (ORR pair)", G_TOT - GAP, "eV")
show("Half of that sum", (G_TOT - GAP) / 2, "eV")
show("Least OER overpotential in scan", eta_oer.min(), "V")
show("Least ORR overpotential in scan", eta_orr.min(), "V")
show("Same loss per electron", eta_oer.min() / EV_PER_HARTREE, "hartree", 4)
print(f"Surfaces scanned: {OH.size}")
print("SURFACES THAT REACH THE BOUND")
show("OER, lowest OH free energy", OH[reached_oer].min(), "eV")
show("OER, highest OH free energy", OH[reached_oer].max(), "eV")
show("ORR, lowest O free energy", O[reached_orr].min(), "eV")
show("ORR, highest O free energy", O[reached_orr].max(), "eV")
show("Best for both, OH free energy", best_oh, "eV")
show("Best for both, O free energy", best_o, "eV")
show("Best for both, OOH free energy", best_oh + GAP, "eV")
show("Least sum of both overpotentials", round_trip, "V")
print("BEST SURFACE AT THE EQUILIBRIUM POTENTIAL")
best_levels = profile(np.array(best_oh), np.array(best_o), GAP, U_EQ)
for name, level in zip(["2 H2O", "OH*", "O*", "OOH*", "O2"], best_levels):
    show("Level of " + name, level, "eV")
print("WORKED MODEL SURFACE")
show("OH free energy", ex_oh, "eV")
show("O free energy", ex_o, "eV")
show("OOH free energy", ex_oh + GAP, "eV")
for number, step in enumerate(ex_steps, 1):
    show(f"Oxidation step {number}", step, "eV")
show("Lowest potential for OER", ex_u_oer, "V")
show("Highest potential for ORR", ex_u_orr, "V")
show("OER overpotential", ex_u_oer - U_EQ, "V")
show("ORR overpotential", U_EQ - ex_u_orr, "V")
print("OTHER GAPS, OPTIMIZED SURFACES")
for gap, (loss_oer, loss_orr) in zip(gaps, optimized):
    print(f"Gap {gap:.2f} eV: OER {abs(loss_oer):.2f} V, "
          f"ORR {abs(loss_orr):.2f} V")
print("success")
```

Running it gives:

```
INPUTS
Total free energy of 2 H2O -> O2 + 2 H2: 4.92 eV
Gap between OOH and OH: 3.20 eV
Equilibrium potential: 1.23 V
BOUND
Half the gap (OER pair of steps): 1.60 eV
Sum of first and last step (ORR pair): 1.72 eV
Half of that sum: 0.86 eV
Least OER overpotential in scan: 0.37 V
Least ORR overpotential in scan: 0.37 V
Same loss per electron: 0.0136 hartree
Surfaces scanned: 37901
SURFACES THAT REACH THE BOUND
OER, lowest OH free energy: 0.12 eV
OER, highest OH free energy: 1.60 eV
ORR, lowest O free energy: 1.72 eV
ORR, highest O free energy: 3.20 eV
Best for both, OH free energy: 0.86 eV
Best for both, O free energy: 2.46 eV
Best for both, OOH free energy: 4.06 eV
Least sum of both overpotentials: 0.74 V
BEST SURFACE AT THE EQUILIBRIUM POTENTIAL
Level of 2 H2O: 0.00 eV
Level of OH*: -0.37 eV
Level of O*: 0.00 eV
Level of OOH*: 0.37 eV
Level of O2: 0.00 eV
WORKED MODEL SURFACE
OH free energy: 1.00 eV
O free energy: 2.40 eV
OOH free energy: 4.20 eV
Oxidation step 1: 1.00 eV
Oxidation step 2: 1.40 eV
Oxidation step 3: 1.80 eV
Oxidation step 4: 0.72 eV
Lowest potential for OER: 1.80 V
Highest potential for ORR: 0.72 V
OER overpotential: 0.57 V
ORR overpotential: 0.51 V
OTHER GAPS, OPTIMIZED SURFACES
Gap 2.00 eV: OER 0.23 V, ORR 0.23 V
Gap 2.46 eV: OER 0.00 V, ORR 0.00 V
Gap 2.80 eV: OER 0.17 V, ORR 0.17 V
Gap 3.00 eV: OER 0.27 V, ORR 0.27 V
Gap 3.20 eV: OER 0.37 V, ORR 0.37 V
Gap 3.40 eV: OER 0.47 V, ORR 0.47 V
success
```
